# Comment on the disorder volume for alloy scattering in SiGe

**The argument under comment**

The manuscript calculates the alloy-limited electron mobility of relaxed Si$_{0.7}$Ge$_{0.3}$. It defines $U$ as the difference between the scattering potentials of a Ge and a Si atom, each taken as constant over the volume of one atom. It then argues that the crystal is a repetition of primitive cells, that Bloch states are normalized over these cells, and that the volume in the alloy rate is therefore that of the primitive cell, $\Omega_c=a^3/4$.

The premise about Bloch states is right, but the conclusion does not follow. The volume in the rate records how many independent random choices the crystal contains and how strong each one is. Periodicity of the mean crystal settles neither. With the manuscript's own definition of $U$, the volume must be that of one atom, $\Omega_a=a^3/8$, and the reported rate is twice too large.

**What is random, and how strongly it scatters**

Let $c_j=1$ if site $j$ holds Ge and $c_j=0$ if it holds Si. In a fully random alloy of composition $x$, the $c_j$ are independent and have mean $x$. The average potential belongs to the mean crystal and does not scatter. What remains is

$$
\delta V(\mathbf r)=\sum_j (c_j-x)\,U\,w_j(\mathbf r),
$$

where $w_j=1$ inside the volume $\Omega_a$ of atom $j$ and zero elsewhere. The sum runs over both sublattices.

Take envelope states $e^{i\mathbf k\cdot\mathbf r}/\sqrt V$ in a crystal of volume $V$, and let $\mathbf q=\mathbf k'-\mathbf k$. For scattering within a valley, $\mathbf q\cdot\mathbf r$ hardly changes across an atom, so each atom contributes its integrated potential $U\Omega_a$:

$$
V_{\mathbf k'\mathbf k}=\frac1V\int e^{-i\mathbf q\cdot\mathbf r}\,\delta V\,d^3r
=\frac{U\Omega_a}{V}\sum_j(c_j-x)e^{-i\mathbf q\cdot\mathbf R_j}.
$$

The squared magnitude is a double sum over sites. For $i\neq j$, independence gives $\langle(c_i-x)(c_j-x)\rangle=0$. For $i=j$,

$$
\langle(c_j-x)^2\rangle=x(1-x)^2+(1-x)x^2=x(1-x).
$$

There are $V/\Omega_a$ such terms, hence

$$
\langle|V_{\mathbf k'\mathbf k}|^2\rangle
=\frac{U^2\Omega_a^2}{V^2}\,\frac{V}{\Omega_a}\,x(1-x)
=\frac{x(1-x)U^2\Omega_a}{V}. \tag{1}
$$

One factor $\Omega_a$ has cancelled against the density of scatterers. The other survives, and it is the volume in dispute.

The dilute limit shows the same thing without any lattice bookkeeping. For $x\ll1$ the alloy is silicon with Ge impurities of density $n=x/\Omega_a$, each of integrated strength $U\Omega_a$. Independent impurities give $V\langle|V_{\mathbf k'\mathbf k}|^2\rangle=n(U\Omega_a)^2=xU^2\Omega_a$, in agreement with (1). The manuscript's expression would require twice as many Ge atoms as the crystal contains, or atoms stronger by $\sqrt2$.

**Where the factor of two enters**

One may work with primitive cells if this is done throughout. The potential averaged over a cell with atoms A and B is $\tfrac12U[(c_A-x)+(c_B-x)]$. Let $p$ be the correlation coefficient of the two occupations, so that $\langle(c_A-x)(c_B-x)\rangle=p\,x(1-x)$, and let different cells be independent. The variance of the cell average is

$$
\frac{U^2}{4}\left[x(1-x)+x(1-x)+2p\,x(1-x)\right]
=\frac{1+p}{2}\,x(1-x)U^2 .
$$

At small $q$ the cells are now the independent scatterers. Repeating the steps to (1) multiplies this variance by $\Omega_c=2\Omega_a$:

$$
V\langle|V_{\mathbf k'\mathbf k}|^2\rangle=x(1-x)U^2\,\Omega_a(1+p). \tag{2}
$$

For independent atoms $p=0$, and (1) returns. The manuscript combines the variance of one atom with the volume of two. Averaging over two independent atoms halves the variance, and that half is missing.

Equation (2) also shows when the manuscript's volume would be right for scattering within a valley. If the two atoms of each cell were always alike, then $p=1$ and the volume would be $2\Omega_a=\Omega_c$. At the opposite end, $x=\tfrac12$ with one Si and one Ge atom in every cell gives $p=-1$. The cell average then does not fluctuate, and intravalley scattering vanishes at leading order in $q$, even if the order of the two atoms is random.

A III-V alloy with mixing on one sublattice, such as AlGaAs, is a different case. It has $V/\Omega_c$ random sites. If $U$ is defined as filling the whole cell, each site has strength $U\Omega_c$, and

$$
V\langle|V_{\mathbf k'\mathbf k}|^2\rangle
=\frac{1}{\Omega_c}(U\Omega_c)^2x(1-x)=x(1-x)U^2\Omega_c .
$$

Here the cell volume is correct. If $U$ filled one atomic volume instead, and the electron had equal weight on both atoms of the cell, the result would be $x(1-x)U^2\Omega_a^2/\Omega_c=\tfrac12x(1-x)U^2\Omega_a$, half that of SiGe, because half as many sites are random. A formula and its $U$ must therefore be carried over together.

**The appeal to Bloch normalization**

The manuscript may reply that a Bloch state belongs to the cell and not to the atom. A lattice model answers this directly. Put one orbital on each atom of a diamond lattice with $N$ atoms, and random energies $c_jU$ on both sublattices. When the two sublattices are equivalent in the mean crystal, a nondegenerate Bloch state has amplitude of magnitude $1/\sqrt N$ on every atom. The relative phase of A and B depends on $\mathbf k$, but it enters only the cross terms, which vanish for independent atoms. Thus $\langle|H_{\mathbf k'\mathbf k}|^2\rangle=x(1-x)U^2/N$. With $D$ the density of states per atom and spin, there are $ND$ final states per unit energy, and the golden rule gives

$$
\Gamma=\frac{2\pi}{\hbar}\,x(1-x)U^2D .
$$

Since $D=\Omega_a g$, where $g$ is the density of states per volume and spin, this is again the atomic volume.

The decay can also be found without the golden rule. I took 16,000 atoms with periodic boundaries, nearest-neighbour hopping $-1$, $\hbar=1$, $x=0.5$ and $U=0.6$. A Bloch state of energy $-2.690$ was evolved by stepwise integration of the Schrödinger equation. Its overlap with the initial state was averaged over 12 random crystals. The logarithm of the squared overlap, fitted by a straight line between times 3 and 15, gives a decay rate of 0.060.

Counting states on a fine mesh of wave vectors, within $\pm0.1$ of this energy, gives $D=0.1134$ (narrower windows raise it by about 1 percent), so that

$$
\Gamma=2\pi(0.25)(0.36)(0.1134)=0.064 .
$$

The cell volume would give 0.128. The dynamical rate lies 7 percent below the first value and 53 percent below the second. Terms of higher order in $U$, the finite time window and the finite sample may all contribute to the 7 percent; I have not separated them.

**The rate and the mobility**

Silicon-like electrons occupy six ellipsoidal valleys with masses $m_l,m_t,m_t$. The ellipsoid of energy $E$ has semi-axes $\sqrt{2m_iE}/\hbar$. Dividing its volume by $(2\pi)^3$ gives the number of states per volume and spin:

$$
\frac{1}{8\pi^3}\,\frac{4\pi}{3}\,\frac{(2E)^{3/2}m_d^{3/2}}{\hbar^3}
=\frac{(2m_dE)^{3/2}}{6\pi^2\hbar^3},\qquad m_d=(m_lm_t^2)^{1/3}.
$$

Its derivative with respect to $E$ is the density of states of one valley,

$$
g_1(E)=\frac{m_d^{3/2}\sqrt{2E}}{2\pi^2\hbar^3}.
$$

Let $Z$ valleys be reached with equal strength. For transfers between valleys this is a model assumption, since $q$ is then no longer small; a step spread evenly over the atom couples different valleys much more weakly, as discussed in the last section. In the Born approximation,

$$
\frac1{\tau(E)}=\frac{2\pi}{\hbar}\,x(1-x)U^2\,\Omega_a\,Z\,g_1(E). \tag{3}
$$

Electrons scattered into a state come with equal weight from all states of the same energy. Their velocities cancel in the sum, because each valley contains opposite velocities in pairs. Scattering-in therefore does not sustain the current, and $\tau$ is also the momentum relaxation time.

For a nondegenerate gas, the Boltzmann equation gives the mobility of one valley along axis $i$ as $\mu_i=e\langle v_i^2\tau\rangle/k_BT$. On a surface of constant energy, each axis carries one third of the kinetic energy on average, so $v_i^2$ may be replaced by $2E/3m_i$. By (3), $\tau(E)=\tau(k_BT)\sqrt{k_BT/E}$. With $s=E/k_BT$ and $g_1\propto\sqrt s$,

$$
\mu_i=\frac{2e\,\tau(k_BT)}{3m_i}\,
\frac{\int_0^\infty s\,e^{-s}ds}{\int_0^\infty\sqrt s\,e^{-s}ds}
=\frac{2e\,\tau(k_BT)}{3m_i}\,\frac{1}{\sqrt\pi/2}.
$$

Averaging $1/m_i$ over six equally filled valleys gives

$$
\mu=\frac{4e\,\tau(k_BT)}{3\sqrt\pi\,m_c},\qquad
\frac1{m_c}=\frac13\left(\frac1{m_l}+\frac2{m_t}\right). \tag{4}
$$

At fixed masses and $U$, $\tau(k_BT)\propto T^{-1/2}$, and so is $\mu$.

**The manuscript's case in numbers**

I use rough typical values: $a=0.550$ nm, $m_l=0.92\,m_0$, $m_t=0.19\,m_0$, $U=0.6$ eV, $Z=6$ and $T=300$ K. Then $\Omega_a=0.0208$ nm$^3$, $m_d=0.321\,m_0$ and $m_c=0.258\,m_0$. At $k_BT=0.02585$ eV, $g_1=0.0998$ eV$^{-1}$nm$^{-3}$. With $\hbar=6.58\times10^{-16}$ eV s, equation (3) reads

$$
\frac1\tau=\frac{2\pi}{\hbar}(0.21)(0.36)(0.0208)(6)(0.0998)\ \text{eV}
=9.0\times10^{12}\ \text{s}^{-1}.
$$

Thus $\tau(k_BT)=0.111$ ps, and (4) gives $\mu=570$ cm$^2$/Vs. With $\Omega_c$ and everything else unchanged, the rate is $1.8\times10^{13}$ s$^{-1}$ and the mobility 285 cm$^2$/Vs.

Phonons dilute the error. Adding inverse mobilities, with a rough phonon-limited value of 1400 cm$^2$/Vs, gives totals of 405 and 237 cm$^2$/Vs, a ratio of 1.7. The addition is itself an estimate, since it is justified when both relaxation times depend on energy in the same way.

Agreement with a measured mobility would not settle the question if $U$ were fitted. The rate contains the product $U^2\Omega$, so a fit with $\Omega_c$ returns $U/\sqrt2=0.424$ eV and the same mobility of 570 cm$^2$/Vs. The fault appears when this value is transferred to a formula with $\Omega_a$: the predicted alloy mobility then doubles to 1140 cm$^2$/Vs.

**What the model leaves out**

Of the effects estimated here, the strength of intervalley alloy scattering matters most. If it were absent, $Z=1$ and the alloy mobility would be about 3400 cm$^2$/Vs. Phonons would then dominate, and the wrong volume would change the total by a factor of 1.3.

Nonparabolic bands matter less. Let the parabolic kinetic energy equal $\gamma=E(1+\alpha E)$, with a rough $\alpha=0.5$ eV$^{-1}$. With $\gamma'=d\gamma/dE$, the density of states becomes proportional to $\sqrt\gamma\,\gamma'$ and the squared velocity to $\gamma/\gamma'^2$. Repeating the thermal average numerically lowers 570 to 505 cm$^2$/Vs.

Intravalley scattering barely resolves the atom. For a sphere of volume $\Omega_a$, with radius $r=0.171$ nm, and a thermal electron of mass $m_d$, backscattering has $qr=0.16$. The squared form factor, approximately $1-(qr)^2/5$, is 0.995; along the valley axis, where the mass is $m_l$, $qr=0.27$ and it is 0.986. At a density of $10^{16}$ cm$^{-3}$ the gas is far from degenerate: the density is $4\times10^{-4}$ of the effective density of states.

To estimate the error of the Born approximation, I solved the radial equation at zero energy for spherical steps of height $(1-x)U$ and $-xU$, the deviations of Ge and Si from the mean. Weighting the squared scattering lengths by composition gives 0.96 of the Born rate if Ge is the barrier ($U>0$), and 1.05 for the opposite sign, which the Born rate cannot distinguish. This allows one valley of intermediate states. Six equally coupled valleys act as one channel with a step six times as high; the rate is then about 0.83 of the Born value for $U>0$ and about 1.5 for $U<0$, although an effective-mass model is doubtful on the scale of an atom.

**Relation to real SiGe**

The masses and lattice constant are typical of relaxed, silicon-rich material, and a total mobility of a few hundred cm$^2$/Vs is of the right rough size. The value of $U$ is an effective parameter. One number stands here for scattering within and between valleys, although the two strengths need not be equal. For a potential step that is constant over the atom, the strength between valleys cannot exceed that within a valley: both Bloch states have the same weight on the atom, and the magnitude of their overlap there is at most that weight. For independent atoms, parabolic valleys and the Born approximation, the rate with $Z=6$ is therefore an upper limit at the chosen $U$, and equation (4) places the alloy mobility between 570 and about 3400 cm$^2$/Vs. A step that fills the whole atom lies near the upper end: overlaps of local empirical-pseudopotential Bloch states over one atomic cell give relative strengths of about 0.09 for the opposite valley and 0.001 for each perpendicular one, so that the effective $Z$ is about 1.1 and the mobility about 3100 cm$^2$/Vs. The example with $Z=6$ thus presumes a potential much more concentrated than the atom, of the same integrated strength $U\Omega_a$.

Strain can break the assumption of six equivalent valleys. A SiGe layer grown on (001) silicon without relaxing is compressed in the plane, which lowers the four in-plane valleys. If the splitting is much larger than $k_BT$, and $U$ and the masses are held fixed, then $Z=4$ and the mean inverse mass in the plane is $\tfrac12(1/m_l+1/m_t)$. If these valleys are equally coupled, as assumed in (3), the alloy mobility rises from 570 to about 700 cm$^2$/Vs. With scattering only within each valley there would be no such gain, since $Z=1$ in both cases and the mean inverse mass is smaller in the strained layer. For holes, these masses and equation (4) do not apply.

None of these corrections restores the cell volume. For that, the manuscript would have to redefine $U$, or show that correlated occupations double the total scattering into the valleys it counts. Like atoms within each independent cell double the scattering within a valley, where $q$ is small. Between valleys, the waves scattered by the two atoms can also interfere destructively, so the six-valley rate need not double. Otherwise it should replace $\Omega_c$ by $\Omega_a$ and recompute its mobilities.
